# Schlömilch series and the Rayleigh thresholds of a wire grating

**Conventions.** The indices $n$ and $l$ are integers, $\gamma$ is Euler's constant, and $H_0=J_0+iY_0$ is the Hankel function of the first kind. Roots and logarithms take their principal values unless another branch is stated. With $\hat f(q)=\int_{-\infty}^{\infty}f(t)e^{-iqt}\,dt$, Poisson's formula reads

$$\sum_{n=-\infty}^{\infty} f(t-n)=\sum_{l=-\infty}^{\infty}\hat f(2\pi l)\,e^{2\pi i l t}$$

for a smooth $f$ that decays, with all its derivatives, faster than any power. Three properties of $K_0$ are used:

- $K_0(z)=-\ln(z/2)-\gamma+o(1)$ as $z\to0^+$.
- $K_0(z)=\sqrt{\pi/(2z)}\,e^{-z}\,[1+O(1/z)]$ for large $|z|$, uniformly in $|\arg z|\le\pi/2$.
- $K_0(-iz)=\tfrac{i\pi}{2}H_0(z)$ for $z>0$.

## Problem 1. A row of sources seen from a distance

For $x>0$ and $\rho>0$, apply Poisson's formula to $f(t)=K_0\big(x\sqrt{t^2+\rho^2}\big)$.

**Solution.** Insert the representation

$$K_0(xr)=\frac12\int_0^\infty e^{-x^2u-r^2/(4u)}\,\frac{du}{u},\qquad r^2=t^2+\rho^2 .$$

The double integral for $\hat f$ converges absolutely, so the Gaussian $e^{-t^2/(4u)}$ may be transformed first. It gives $2\sqrt{\pi u}\,e^{-q^2u}$. With $\kappa=\sqrt{x^2+q^2}$,

$$\hat f(q)=\sqrt\pi\int_0^\infty e^{-\kappa^2u-\rho^2/(4u)}\,\frac{du}{\sqrt u}=\frac{\pi e^{-\rho\kappa}}{\kappa}.$$

Writing $\kappa_l=\sqrt{x^2+4\pi^2l^2}$, we obtain

$$\sum_{n=-\infty}^{\infty}K_0\Big(x\sqrt{(t-n)^2+\rho^2}\Big)=\pi\sum_{l=-\infty}^{\infty}\frac{e^{-\rho\kappa_l+2\pi ilt}}{\kappa_l}.\tag{1}$$

> *Why the offset is there.* For $\rho>0$ the function $f$ is smooth and decays exponentially, as Poisson's formula requires. At $t=\rho=0$ the term $n=0$ on the left is infinite, and the terms on the right behave as $1/(2|l|)$. The two divergences must be removed together.

## Problem 2. The series of $K_0$

Find $\sum_{n\ge1}K_0(nx)$ by setting $t=0$ in (1) and letting $\rho\to0$.

**Solution.** The terms with $n\ne0$ are bounded by $K_0(|n|x)$, so dominated convergence makes the left side

$$2\sum_{n\ge1}K_0(nx)-\ln\frac{x\rho}{2}-\gamma+o(1).$$

On the right, add and subtract $\sum_{l\ge1}e^{-2\pi l\rho}/l=-\ln(1-e^{-2\pi\rho})$. That side becomes

$$\frac{\pi e^{-\rho x}}{x}+2\pi\sum_{l\ge1}\left[\frac{e^{-\rho\kappa_l}}{\kappa_l}-\frac{e^{-2\pi l\rho}}{2\pi l}\right]-\ln\big(1-e^{-2\pi\rho}\big).$$

The last term is $-\ln(2\pi\rho)+o(1)$. The logarithms of $\rho$ cancel between the two sides, since $\ln(x\rho/2)-\ln(2\pi\rho)=\ln(x/4\pi)$. For $x>0$ this leaves

$$\boxed{\sum_{n\ge1}K_0(nx)=\frac12\left[\gamma+\ln\frac{x}{4\pi}\right]+\frac{\pi}{2x}+\pi\sum_{l\ge1}\left[\frac1{\sqrt{x^2+4\pi^2l^2}}-\frac1{2\pi l}\right]}\tag{2}$$

At $x$ = 1.3 the left side is 0.35006 and the right side is 0.35006.

> *The limit under the sum.* The slope of $e^{-\rho\kappa}/\kappa$ with respect to $\kappa$ has magnitude $(1+\rho\kappa)e^{-\rho\kappa}/\kappa^2\le1/\kappa^2$. Also $0<\kappa_l-2\pi l\le x^2/(4\pi l)$. By the mean value theorem each bracket is at most $x^2/(16\pi^3l^3)$ in magnitude. This bound is summable and independent of $\rho$, which permits the termwise limit.

## Problem 3. The series of $J_0$ and $Y_0$

Continue (2) to imaginary argument and find $\sigma(x)=\sum_{n\ge1}H_0(nx)$ for $x>0$, with $x/2\pi$ not an integer.

**Solution.** Replace $x$ in (2) by $w$ with $\operatorname{Re}w>0$. There $w^2+4\pi^2l^2$ avoids the cut of the root, and both series converge locally uniformly. Both sides are therefore analytic, and the identity theorem extends (2) to the half-plane.

Now put $w=\varepsilon-ix$ and let $\varepsilon\to0^+$. The logarithm tends to $\ln(x/4\pi)-i\pi/2$. Since $\operatorname{Im}w^2=-2\varepsilon x<0$, the cut is approached from below, and $\kappa_l\to-i\beta_l$ with

$$\beta_l=\begin{cases}\sqrt{x^2-4\pi^2l^2}, & 2\pi|l|<x\quad\text{(open order)},\\[2pt] i\sqrt{4\pi^2l^2-x^2}, & 2\pi|l|>x\quad\text{(closed order)}.\end{cases}$$

The left side tends to $\tfrac{i\pi}{2}\sigma(x)$. Dividing by $i\pi/2$ gives

$$\sigma(x)=-\frac12+\frac1x-\frac i\pi\left[\gamma+\ln\frac{x}{4\pi}\right]+2\sum_{l\ge1}\left[\frac1{\beta_l}+\frac{i}{2\pi l}\right].\tag{3}$$

For a closed order $1/\beta_l$ is imaginary, so the real part is a finite sum:

$$\boxed{\sum_{n\ge1}J_0(nx)=-\frac12+\frac1x+2\sum_{1\le l<x/2\pi}\frac1{\sqrt{x^2-4\pi^2l^2}}}\tag{4}$$

With $M=\lfloor x/2\pi\rfloor$, the imaginary part is

$$\sum_{n\ge1}Y_0(nx)=-\frac1\pi\left[\gamma+\ln\frac x{4\pi}\right]+\sum_{l=1}^{M}\frac1{\pi l}-2\sum_{l>M}\left[\frac1{|\beta_l|}-\frac1{2\pi l}\right].\tag{5}$$

> *Why the limit is the ordinary sum.* Split $K_0(nw)$ into its leading asymptotic term and a remainder. The remainder is $O(n^{-3/2})$ uniformly in $\varepsilon$, so its limit may be taken termwise. The leading terms are proportional to $n^{-1/2}e^{inx}e^{-n\varepsilon}$. Dirichlet's test makes their series converge at $\varepsilon=0$ when $e^{ix}\ne1$, and Abel's theorem identifies that sum with the limit.

## Problem 4. The thresholds

Describe (4) and (5) near $x=2\pi m$, where $m$ is a positive integer.

**Solution.** Put $x=2\pi m(1+\eta)$, so that $\beta_m^2=4\pi^2m^2(2\eta+\eta^2)$. Everything in (3) except $2/\beta_m$ stays bounded as $\eta\to0$. Hence

$$\sum_{n\ge1}J_0(nx)=\frac{1}{\pi m\sqrt{2\eta}}+O(1)\qquad(\eta\to0^+),$$

$$\sum_{n\ge1}Y_0(nx)=-\frac{1}{\pi m\sqrt{2|\eta|}}+O(1)\qquad(\eta\to0^-).$$

Each series stays bounded on the opposite side. The points $x=2\pi m$ are the Rayleigh thresholds, and $|\sigma|$ diverges on both sides of each.

> *At the threshold itself.* The phases $e^{inx}$ all equal one, and $J_0(2\pi mn)=1/(\pi\sqrt{2mn})+O(n^{-3/2})$. The series of $J_0$ then diverges, although its limit from below is finite. These points are excluded from (4).

## Problem 5. A grating of thin wires

Parallel wires of radius $a$ form an infinite row of period $d$ in vacuum, with $a<d/2$. A point has coordinate $td$ along the row and $\rho d$ normal to it, where $\rho$ now takes either sign. The wire axes lie at $t=n$, $\rho=0$. A wave of wavelength $\lambda=2\pi/k$ arrives at normal incidence with its electric field along the wires. With time factor $e^{-i\omega t}$ and $x=kd$, this field is $e^{ix\rho}$.

Assume the following model. The wires are perfect conductors. Each radiates the axially symmetric wave $AH_0(kr_n)$, where $r_n$ is the distance from its axis. The total field vanishes on average around each wire's circumference, and $J_0(ka)\ne0$. Find the power in each diffraction order.

**Solution.** A solution of the Helmholtz equation that is regular in a disc of radius $a$ has a mean over the rim equal to $J_0(ka)$ times its central value. At the axis of wire $0$, the incident wave and the other wires supply $1+2\sigma(x)A$. The boundary condition is therefore

$$J_0(ka)\,[1+2\sigma(x)A]+AH_0(ka)=0,$$

which gives

$$A=-\frac1D,\qquad D=1+i\,\frac{Y_0(ka)}{J_0(ka)}+2\sigma(x).\tag{6}$$

Continuing (1) as in Problem 3 turns the cylindrical waves into plane and evanescent waves:

$$\sum_n H_0(kr_n)=2\sum_l\frac{e^{i\beta_l|\rho|+2\pi ilt}}{\beta_l}.$$

Order $l$ thus has reflected amplitude $r_l=-2/(\beta_lD)$ and transmitted amplitude $\delta_{l0}+r_l$. An open order leaves at an angle $\theta_l$ to the normal, with $\sin\theta_l=l\lambda/d$. The thresholds are the wavelengths $\lambda_m=d/m$, at which the orders $\pm m$ graze the grating.

The normal flux of an open order is proportional to $\beta_l$, and $\beta_0=x$. The reflected and transmitted fractions of the incident power are

$$R_l=\frac{4}{x\beta_l|D|^2},\qquad T_l=R_l\ \ (l\ne0),\qquad T_0=1-\frac{4\operatorname{Re}D}{x|D|^2}+\frac{4}{x^2|D|^2}.\tag{7}$$

> *What the $-1/2$ does.* In (6) it cancels the leading $1$, so (4) gives $\operatorname{Re}D=2\sum_{\text{open}}1/\beta_l$, the sum including $l=0$ and both signs of $l$. From (7),
> $$\sum_{\text{open}}(R_l+T_l)=1-\frac{4}{x|D|^2}\Big[\operatorname{Re}D-2\sum_{\text{open}}\frac1{\beta_l}\Big]=1.$$
> The Schlömilch series (4) is the statement that this grating conserves energy.

> *Where $\gamma$ goes.* For small $ka$, $Y_0(ka)/J_0(ka)=\frac2\pi[\ln(ka/2)+\gamma]+O(k^2a^2)$. Euler's constant and $\ln k$ then cancel against (5). For $\lambda>d$,
> $$\operatorname{Im}D=\frac2\pi\ln\frac{2\pi a}{d}-4\sum_{l\ge1}\left[\frac1{|\beta_l|}-\frac1{2\pi l}\right]+O(k^2a^2).$$

## Problem 6. The Wood–Rayleigh anomaly of a gold-wire grating

Gold wires of radius 2 µm are held at a period of 100 µm by a gold frame at 293 K. Describe them by the assumed model of Problem 5, so that all power fractions below are the model's.

(a) Find the shape of $T_0$ near $\lambda_1=d$ and tabulate the spectrum.

(b) With the wavelength fixed at 100 µm, find $1-T_0$ after the grating is warmed or cooled by 20 K.

**Solution of (a).** Here $\eta=d/\lambda-1$, and Problem 4 gives $D=4/\beta_1+O(1)$. For $\eta>0$ the large term is real, and (7) gives $1-T_0\sim\beta_1/x$. For $\eta<0$ it is imaginary and $\operatorname{Re}D=2/x$, so $1-T_0=R_0\sim|\beta_1|^2/(4x^2)$. Therefore

$$1-T_0\sim\begin{cases}\sqrt{2\eta}, & \eta\to0^+\quad(\lambda<d),\\[2pt] |\eta|/2, & \eta\to0^-\quad(\lambda>d).\end{cases}\tag{8}$$

The anomaly is a cusp at which $T_0\to1$, with infinite slope on the short-wavelength side and finite slope on the other. The radius does not enter these leading terms.

> *Why a divergent sum gives full transmission.* As $D\to\infty$ the amplitude $A$ vanishes, but $r_{\pm1}\to-1/2$. The total field tends to $e^{ix\rho}-\cos2\pi t$, which is zero on every wire axis and so meets the averaged boundary condition. The grazing orders carry no normal flux in this limit, since $R_{\pm1}\sim\beta_1/(4x)$.

Equations (4) to (7) give the following values. The last column is the power in the four first-order beams together.

| $\lambda$ (µm) | $\operatorname{Re}D$ | $\operatorname{Im}D$ | $R_0$ | $T_0$ | $4R_1$ |
|---|---|---|---|---|---|
| 150 | 0.477 | -1.567 | 0.0849 | 0.9151 | closed |
| 110 | 0.350 | -2.270 | 0.0232 | 0.9768 | closed |
| 101 | 0.321 | -5.290 | 0.0037 | 0.9963 | closed |
| 99 | 4.783 | -0.758 | 0.0042 | 0.8757 | 0.1201 |
| 90 | 1.601 | -0.778 | 0.0259 | 0.7364 | 0.2377 |
| 70 | 0.847 | -0.872 | 0.0336 | 0.7782 | 0.1882 |

**Solution of (b).** The linear expansion coefficient of gold at 293 K is $\alpha_L$ = 14.2 ppm/K (compiled value, Kaye and Laby Online, NPL). Assume that it is constant over the interval and that frame and wires expand freely. Then $d$ and $a$ both scale by $1+\alpha_L\Delta T$, and $\eta=\alpha_L\Delta T$. The detuning has magnitude 2.84 × 10⁻⁴, and the threshold $\lambda_1$ moves by 28.4 nm.

Warming lengthens the period and opens the first orders. Equation (7) gives $1-T_0$ = 0.0234, and the leading term in (8) gives 0.0238.

Cooling closes the first orders. Equation (7) then gives $1-T_0$ = 1.34 × 10⁻⁴, and the leading term gives 1.42 × 10⁻⁴.

In this model, warming therefore removes 174 times as much power from the direct beam as cooling by the same amount, because the singular term of the $J_0$ series is present above the threshold and absent below it.